# Shear stress that balances a stacking fault in 4H-SiC: test program

```python
# Result under test: a single Shockley partial bounding a stacking fault feels
# no net driving force when tau = gamma / b.
# gamma: fault energy per area; b: length of the partial Burgers vector;
# tau: basal-plane shear stress resolved along that Burgers vector.
# Lattice friction is not part of this balance; its importance is sized below.
import numpy as np
from scipy.constants import e, k
from scipy.integrate import quad

gamma = 14.7e-3          # J/m^2
b = 0.178e-9             # m
lattice_a = 0.308e-9     # m, rough
mu = 180e9               # Pa, rough isotropic shear modulus
nu = 0.2                 # rough Poisson ratio
tau = gamma / b
assert abs(tau / 1e6 - 83) < 1

# Burgers vector: shortest shift from a hollow site to a lattice site.
a1 = lattice_a * np.array([1.0, 0.0])
a2 = lattice_a * np.array([0.5, np.sqrt(3) / 2])
hollow = (a1 + a2) / 3
b_lattice = min(np.linalg.norm(i * a1 + j * a2 - hollow)
                for i in range(-2, 3) for j in range(-2, 3))
assert abs(b_lattice - lattice_a / np.sqrt(3)) < 1e-15
assert abs(b_lattice / b - 1) < 0.005

# Peach-Koehler glide force for general stresses and line directions.
rng = np.random.default_rng(4)
normal = np.array([0.0, 0.0, 1.0])
for _ in range(20):
    stress = rng.normal(size=(3, 3))
    stress = stress + stress.T
    p, q = rng.uniform(0, 2 * np.pi, 2)
    slip = np.array([np.cos(p), np.sin(p), 0])
    line = np.array([np.cos(q), np.sin(q), 0])
    force = np.cross(stress @ slip, line)
    glide = force @ np.cross(normal, line)
    assert abs(glide - slip @ stress @ normal) < 1e-12


# Moving slip front: u = 1 is faulted, u = 0 is unfaulted. Slip is in units
# of b and energy in units of the barrier; the minima differ by model_gamma.
model_gamma = 0.1


def front_speed(drive, dx):
    x = np.arange(-6, 6 + dx / 2, dx)
    u = 0.5 * (1 - np.tanh(np.pi * x / 2))
    stiffness, dt = 2.0, 0.2 * dx**2
    steps = int(round(20 / dt))
    start = steps // 4
    for step in range(steps):
        if step == start:
            area_start = u.sum() * dx
        padded = np.concatenate(([u[0]], u, [u[-1]]))
        bend = (padded[2:] - 2 * u + padded[:-2]) / dx**2
        slope = (np.pi * np.sin(2 * np.pi * u)
                 + model_gamma * np.pi / 2 * np.sin(np.pi * u))
        u = u + dt * (stiffness * bend - slope + drive)
    return (u.sum() * dx - area_start) / ((steps - start) * dt)


def stopping_ratio(dx):
    low, high = 0.8 * model_gamma, 1.2 * model_gamma
    v_low, v_high = front_speed(low, dx), front_speed(high, dx)
    assert v_low < 0 < v_high
    stop = low - v_low * (high - low) / (v_high - v_low)
    return stop / model_gamma, v_low, v_high


ratio_coarse, _, _ = stopping_ratio(0.2)
ratio_fine, speed_low, speed_high = stopping_ratio(0.1)
assert abs(ratio_fine - 1) < 0.01
assert abs(ratio_fine - ratio_coarse) < 0.01


# Applied stress to resolved stress, from the stress tensor.
def resolved(stress_tensor, slip_direction):
    return slip_direction @ stress_tensor @ normal


best = 0.0
for angle in np.linspace(0, np.pi / 2, 181):
    s = np.array([np.cos(angle), 0, np.sin(angle)])
    best = max(best, resolved(np.outer(s, s), np.array([1.0, 0, 0])))
assert abs(best - 0.5) < 1e-10
offcut = np.radians(4)
s = np.array([np.cos(offcut), 0, np.sin(offcut)])
y = np.array([0.0, 1.0, 0.0])
slip30 = np.array([np.cos(np.pi / 6), np.sin(np.pi / 6), 0])
wafer_factor = resolved(np.outer(s, s), slip30)
biaxial_factor = resolved(np.outer(s, s) + np.outer(y, y), slip30)
formula = np.sin(offcut) * np.cos(offcut) * np.cos(np.pi / 6)
assert abs(wafer_factor - formula) < 1e-12
assert abs(biaxial_factor - formula) < 1e-12


# Partner scale: screw stress from its displacement b*angle/(2*pi).
def partner_stress(d):
    return mu * b / (2 * np.pi * d)


for d in (1e-6, 1e-4):
    h = 1e-4 * d
    strain = b / (2 * np.pi) * (np.arctan2(h, d) - np.arctan2(-h, d)) / (2 * h)
    assert abs(mu * strain / partner_stress(d) - 1) < 1e-6


# Curvature scale from line energy, against the complete elastic energy
# of a circular shear loop with its core smeared over a length b.
def curvature_stress(radius):
    return mu * b * np.log(radius / b) / (4 * np.pi * radius)


def loop_energy(radius):
    eps = b / radius

    def integrand(t):
        angle = eps * np.sinh(t)
        distance = np.sqrt(4 * np.sin(angle / 2)**2 + eps**2)
        return np.cos(angle) * eps * np.cosh(t) / distance

    integral = 2 * quad(integrand, 0, np.arcsinh(np.pi / eps),
                        epsabs=1e-10, epsrel=1e-10, limit=200)[0]
    mean_factor = (1 + 1 / (1 - nu)) / 2
    return mu * b**2 / (8 * np.pi) * mean_factor * 2 * np.pi * radius * integral


def loop_stress(radius):
    h = 1e-3 * radius
    slope = (loop_energy(radius + h) - loop_energy(radius - h)) / (2 * h)
    return slope / (2 * np.pi * radius * b)


sizes = (1e-6, 1e-5, 1e-4)
loop_ratios = [loop_stress(r) / curvature_stress(r) for r in sizes]
assert all(0.7 < r < 1.4 for r in loop_ratios)

# Trapped carriers: upper estimate of the gain; confinement, charging, band
# filling and lost entropy are ignored. The cancelling density is a lower bound.
well_depth_eV, sheet_cm2 = 0.25, 1e12
carrier_gain = sheet_cm2 * 1e4 * well_depth_eV * e
cancel_sheet = gamma / (well_depth_eV * e) / 1e4

# Thermal motion: rough activation energy and attempt rate.
barrier_eV, attempt = 2.5, 1e13
cell_area = abs(a1[0] * a2[1] - a1[1] * a2[0])
cell_work_eV = tau * b * cell_area / e
assert cell_work_eV < 0.01 * barrier_eV

print(f"fault energy gamma: {gamma*1e3:.1f} mJ/m^2")
print(f"partial Burgers length b: {b*1e9:.3f} nm")
print(f"rough lattice constant a: {lattice_a*1e9:.3f} nm")
print(f"b from lattice geometry: {b_lattice*1e9:.4f} nm")
print(f"fault force per length: {gamma*1e3:.1f} mN/m")
print(f"balancing resolved stress: {tau/1e6:.1f} MPa")
print(f"stress change for 2 mJ/m^2 in gamma: {2e-3/b/1e6:.1f} MPa")
print(f"front model, minima difference/barrier: {model_gamma:.2f}")
print(f"front speed at 0.8 gamma/b: {speed_low:.4f} model units")
print(f"front speed at 1.2 gamma/b: {speed_high:.4f} model units")
print(f"stopping stress/(gamma/b), fine mesh: {ratio_fine:.5f}")
print(f"mesh shift of that ratio: {ratio_fine-ratio_coarse:.1e}")
print(f"best uniaxial orientation factor: {best:.3f}")
print(f"applied stress, best orientation: {tau/best/1e6:.0f} MPa")
print(f"wafer off-cut: {np.degrees(offcut):.1f} degrees")
print(f"orientation factor, pull along off-cut direction: {wafer_factor:.4f}")
print(f"same factor for biaxial stress: {biaxial_factor:.4f}")
print(f"applied stress, pull along off-cut direction: {tau/wafer_factor/1e6:.0f} MPa")
print(f"rough shear modulus: {mu/1e9:.0f} GPa")
print(f"rough Poisson ratio: {nu:.2f}")
for r, ratio in zip(sizes, loop_ratios):
    print(f"distance or radius: {r*1e6:.0f} um")
    print(f"  partner stress scale: {partner_stress(r)/1e6:.3f} MPa")
    print(f"  curvature stress: {curvature_stress(r)/1e6:.2f} MPa")
    print(f"  full loop/line-energy estimate: {ratio:.2f}")
print(f"rough well depth: {well_depth_eV:.2f} eV")
print(f"assumed trapped sheet density: {sheet_cm2:.1e} cm^-2")
print(f"carrier energy gain, upper estimate: {carrier_gain*1e3:.2f} mJ/m^2")
print(f"equivalent stress shift, upper estimate: {carrier_gain/b/1e6:.2f} MPa")
print(f"sheet density cancelling gamma, lower bound: {cancel_sheet:.2e} cm^-2")
print(f"rough activation energy: {barrier_eV:.1f} eV")
print(f"rough attempt rate: {attempt:.1e} 1/s")
print(f"basal surface cell area: {cell_area*1e18:.4f} nm^2")
print(f"stress work per surface cell: {cell_work_eV*1e3:.2f} meV")
for temperature in (300, 450, 1400):
    thermal_meV = k * temperature / e * 1e3
    rate = attempt * np.exp(-barrier_eV * e / (k * temperature))
    print(f"at {temperature} K: kT = {thermal_meV:.1f} meV, "
          f"jump rate = {rate:.1e} 1/s")
print("OK")
```

Output:

```
fault energy gamma: 14.7 mJ/m^2
partial Burgers length b: 0.178 nm
rough lattice constant a: 0.308 nm
b from lattice geometry: 0.1778 nm
fault force per length: 14.7 mN/m
balancing resolved stress: 82.6 MPa
stress change for 2 mJ/m^2 in gamma: 11.2 MPa
front model, minima difference/barrier: 0.10
front speed at 0.8 gamma/b: -0.0313 model units
front speed at 1.2 gamma/b: 0.0313 model units
stopping stress/(gamma/b), fine mesh: 0.99987
mesh shift of that ratio: -4.8e-05
best uniaxial orientation factor: 0.500
applied stress, best orientation: 165 MPa
wafer off-cut: 4.0 degrees
orientation factor, pull along off-cut direction: 0.0603
same factor for biaxial stress: 0.0603
applied stress, pull along off-cut direction: 1370 MPa
rough shear modulus: 180 GPa
rough Poisson ratio: 0.20
distance or radius: 1 um
  partner stress scale: 5.099 MPa
  curvature stress: 22.01 MPa
  full loop/line-energy estimate: 1.27
distance or radius: 10 um
  partner stress scale: 0.510 MPa
  curvature stress: 2.79 MPa
  full loop/line-energy estimate: 1.24
distance or radius: 100 um
  partner stress scale: 0.051 MPa
  curvature stress: 0.34 MPa
  full loop/line-energy estimate: 1.22
rough well depth: 0.25 eV
assumed trapped sheet density: 1.0e+12 cm^-2
carrier energy gain, upper estimate: 0.40 mJ/m^2
equivalent stress shift, upper estimate: 2.25 MPa
sheet density cancelling gamma, lower bound: 3.67e+13 cm^-2
rough activation energy: 2.5 eV
rough attempt rate: 1.0e+13 1/s
basal surface cell area: 0.0822 nm^2
stress work per surface cell: 7.54 meV
at 300 K: kT = 25.9 meV, jump rate = 1.0e-29 1/s
at 450 K: kT = 38.8 meV, jump rate = 1.0e-15 1/s
at 1400 K: kT = 120.6 meV, jump rate = 1.0e+04 1/s
OK
```
